## Check-bit bounds for single-error correction and double-error detection

### Premises and conventions

A memory word carries $k\ge 1$ data bits. The array stores $n=k+r$ bits for it, where $r$ is the number of check bits. An encoder assigns to each of the $2^k$ data patterns its own stored pattern, called a codeword. The set of codewords is the code $\mathcal C$, so $|\mathcal C|=2^k$.

Bits are added modulo 2, so that $1+1=0$ and subtraction equals addition. Words are column vectors of bits. The weight $\mathrm{wt}(x)$ is the number of ones in $x$, and the distance between two words is

$$d(x,y)=\mathrm{wt}(x+y),$$

the number of positions in which they differ. The minimum distance $d_{\min}$ is the smallest distance between two different codewords.

An error flips a stored bit, and data bits and check bits may both be hit. If $c$ was written and the error pattern is $e$, the word read is $y=c+e$. The decoder knows $y$ alone. It returns either a codeword or a flag that reports an uncorrectable error. Two requirements are considered:

- **SEC** (single-error correction): the decoder returns $c$ whenever $\mathrm{wt}(e)\le 1$.
- **SECDED** (single-error correction, double-error detection): the decoder satisfies SEC and also raises the flag whenever $\mathrm{wt}(e)=2$.

The claim has two parts. With $r$ check bits, SEC is possible if and only if

$$2^r\ge k+r+1, \tag{1}$$

and SECDED is possible if and only if

$$2^{r-1}\ge k+r. \tag{2}$$

### Step 1: the requirements as distances

**SEC is possible if and only if $d_{\min}\ge 3$.** Suppose two codewords $c\ne c'$ have distance 1 or 2. If the distance is 1, the word $y=c$ arises from $c$ without error and from $c'$ by one error. If the distance is 2, flip in $c$ one of the two positions where the codewords differ. The resulting $y$ has distance 1 from both. In either case the decoder would have to return both $c$ and $c'$ for the same $y$, which is impossible.

Conversely, let $d_{\min}\ge 3$. If some $y$ lay within distance 1 of two codewords, the triangle inequality would give $d(c,c')\le 1+1=2$, a contradiction. Each $y$ therefore has at most one codeword within distance 1, and a decoder that returns this codeword satisfies SEC.

**SECDED is possible if and only if $d_{\min}\ge 4$.** SECDED includes SEC, so $d_{\min}\ge 3$ is necessary. Suppose $d(c,c')=3$. Flip in $c$ one of the three positions where the codewords differ. The resulting $y$ has distance 1 from $c$ and distance 2 from $c'$. The first fact demands the output $c$, the second demands the flag, and both cannot be met. Hence $d_{\min}\ge 4$.

Conversely, let $d_{\min}\ge 4$. The decoder returns the codeword within distance 1 of $y$ if there is one, and raises the flag otherwise. SEC holds as before. If $y$ has distance 2 from the written word $c$, then $c$ itself is not within distance 1. Another codeword $c'$ within distance 1 would give $d(c,c')\le 2+1=3$, a contradiction. The flag is raised, as required.

### Step 2: the bounds are necessary

**Bound (1).** Around each codeword, collect the words within distance 1. There is the codeword itself, and there are $n$ words with one flipped bit, so each such ball contains

$$\binom n0+\binom n1=1+n$$

words. By Step 1, SEC makes the $2^k$ balls disjoint. They all lie in the set of $2^n$ binary words, so

$$2^k(1+n)\le 2^n .$$

Division by $2^k$ and insertion of $n=k+r$ give $k+r+1\le 2^r$, which is (1).

**Bound (2).** Let the code satisfy SECDED, so that $d_{\min}\ge 4$. Delete one fixed position from every codeword. Each distance falls by at most 1, so the shortened words still have pairwise distance at least 3. In particular they remain different from each other, and there are still $2^k$ of them. They form a code of length $n-1$ to which the ball argument applies:

$$2^k\bigl(1+(n-1)\bigr)\le 2^{n-1}.$$

Division by $2^k$ gives $n\le 2^{n-1-k}=2^{r-1}$. With $n=k+r$ this is (2).

Neither argument assumed that the check bits are linear functions of the data. The bounds hold for every encoding with $2^k$ different codewords.

### Step 3: the parity-check matrix

To show that the bounds suffice, a code is now constructed. Take an $r\times n$ binary matrix

$$H=[\,A\;|\;I_r\,],$$

with $A$ of size $r\times k$ and $I_r$ the identity matrix. Let the code consist of all $x$ with $Hx=0$. Write $x$ as data bits $u$ followed by check bits $p$. Then $Hx=Au+p$, and the condition $Hx=0$ gives

$$p=Au .$$

Every data pattern thus has exactly one set of check bits, and the code has $2^k$ codewords.

If $x$ and $x'$ are different codewords, $H(x+x')=0$, so $x+x'$ is a nonzero codeword whose weight equals their distance. Conversely, the weight of a nonzero codeword is its distance from the zero codeword. Therefore $d_{\min}$ is the smallest weight of a nonzero codeword.

Let $h_j$ be column $j$ of $H$. For a word $x$ with ones at positions $j_1,\dots,j_w$,

$$Hx=h_{j_1}+\dots+h_{j_w}.$$

A codeword of weight $w$ is therefore a set of $w$ columns whose sum is zero. This yields the design rule: $d_{\min}\ge d$ holds if and only if no set of between 1 and $d-1$ columns sums to zero.

### Step 4: the bounds are sufficient

**SEC.** The rule with $d=3$ requires that no column is zero and that no two columns sum to zero. Modulo 2, the second condition says that the columns are different. There are $2^r-1$ nonzero columns of length $r$. The identity matrix uses $r$ of them, and

$$2^r-1-r$$

remain for the data bits. If (1) holds, $k$ does not exceed this number. Choosing $k$ different remaining columns for $A$ gives a SEC code.

**SECDED.** Choose all columns different and of odd weight. The number of available columns is

$$\sum_{i\ \mathrm{odd}}\binom ri=\frac{(1+1)^r-(1-1)^r}{2}=2^{r-1},\qquad r\ge 1 .$$

The rule with $d=4$ is checked for each size of set:

1. One column has odd weight, so it is not zero.
2. Two columns are different, so their sum is not zero.
3. For three columns, use $\mathrm{wt}(x+y)=\mathrm{wt}(x)+\mathrm{wt}(y)-2m$, where $m$ counts the common ones. The parity of the weight is thus additive. The sum of three odd-weight columns has odd weight and is not zero.

Hence $d_{\min}\ge 4$. The $r$ columns of $I_r$ have weight 1 and belong to the odd-weight set, which leaves

$$2^{r-1}-r$$

columns for the data bits. If (2) holds, $k$ does not exceed this number, and the construction succeeds. Both parts of the claim are proved.

A small case shows equality in (2). For $r=4$ and $k=4$, all eight odd-weight columns are used. The four data columns have weight 3, so each check bit is the sum of three data bits. Listing the 16 codewords gives one of weight 0, 14 of weight 4 and one of weight 8, in agreement with $d_{\min}=4$.

### Step 5: the least number of check bits

Define the largest data widths allowed by the two bounds,

$$K_1(r)=2^r-r-1,\qquad K_2(r)=2^{r-1}-r .$$

Since $K_1(r+1)-K_1(r)=2^r-1\ge 0$ for $r\ge 0$, the width $K_1$ does not decrease as $r$ grows. Moreover,

$$K_1(r-1)=2^{r-1}-(r-1)-1=K_2(r). \tag{3}$$

A failure at one value of $r$ therefore implies failure at all smaller values, for either bound. If $r_1$ is the least number of check bits for SEC and $r_2$ that for SECDED at the same $k$, equation (3) gives

$$r_2=r_1+1 .$$

Double-error detection costs one further check bit for every data width $k\ge1$.

### Step 6: decoding with odd-weight columns

The decoder computes the syndrome $s=Hy$. Because $Hc=0$, it equals $He$, the sum of the columns at the erroneous positions. By additivity of parity, the weight of $s$ is even for an even number of errors and odd for an odd number. The decoder acts as follows:

- $s=0$: return $y$.
- $s$ equals a column $h_j$: flip bit $j$ and return the result.
- $s$ is any other vector: raise the flag.

No error gives $s=0$. One error at $j$ gives $s=h_j$, which identifies $j$ because the columns are different. Two errors give a nonzero syndrome of even weight, which cannot equal an odd-weight column, so the flag is raised.

Three errors lie outside the SECDED requirement. Their syndrome has odd weight. If it equals no column, the flag is raised. If it equals $h_j$, then $j$ is not one of the three erroneous positions, because otherwise the other two columns would be equal. The decoder then flips a fourth bit and returns a wrong codeword.

### Numerical illustration: a server DRAM word

Consider a DRAM word with $k=$ 64 data bits and $r=$ 8 check bits, hence $n=$ 72 stored bits. The check bits add 12.5 percent to the data storage.

**Bounds.** For SECDED, the two sides of (2) are as follows.

| Check bits | $2^{r-1}$ | $k+r$ | Condition (2) |
|---|---|---|---|
| 7 | 64 | 71 | fails |
| 8 | 128 | 72 | holds |

By the monotonicity in Step 5, 8 is the least number of check bits for SECDED. SEC alone needs one fewer, namely 7.

**A matrix.** There are 56 columns of weight 3 and length 8. Use all of them for data bits. The remaining 8 data bits receive columns of weight 5. Number the rows from 0 to 7, and for $j=0,\dots,7$ let one such column have its ones in rows $j,j+1,\dots,j+4$, counted modulo 8. These columns are different, since each has a different row at which its cyclic run of ones begins. Together with the identity matrix, all 72 columns are different and have odd weight, so the code is SECDED.

**Parity logic.** Each row contains 1 one from the identity matrix. It contains $\binom72=$ 21 ones from the columns of weight 3, because the other two ones of such a column are chosen from seven rows. It contains 5 ones from the cyclic columns. Each syndrome bit is thus the sum of 27 stored bits. A tree of two-input XOR gates with $t$ levels combines at most $2^t$ bits, so five levels are necessary and sufficient.

The whole matrix has 216 ones. No other choice of 72 different odd-weight columns has fewer, since all columns of weights 1 and 3 are already in use and the rest have the next odd weight, 5. The average row of any such matrix therefore has at least 27 ones, and the matrix above attains the smallest possible value for its fullest row.

**Syndromes.** The 256 possible syndromes divide into four groups:

| Syndrome | Number | Action |
|---|---|---|
| zero | 1 | return the word |
| equal to a column | 72 | correct one bit |
| odd weight, not a column | 56 | raise the flag |
| even weight, not zero | 127 | raise the flag |

All single errors fall in the second group and all double errors in the fourth. The word with 64 data bits and 8 check bits therefore meets the SECDED requirement with the least possible number of check bits.